# Power-law kinetics of the post-metallisation anneal

An Al gate covers an oxide film of thickness $d$ on (111)Si. The model describes how atomic hydrogen released at the metal passivates interface traps during an anneal. It rests on these premises:

- The temperature is constant, so all rate coefficients are constant.
- Release and spreading of the hydrogen are complete at $t=0$. The film then holds atomic hydrogen at the uniform density $H_0$, and no more is supplied.
- One hydrogen atom passivates one trap, and the trap stays passivated.
- Hydrogen molecules neither passivate traps nor split into atoms.
- Problems 1 to 5 leave the hydrogen bound by traps out of the hydrogen balance. Problem 6 includes it.

$N(t)$ is the number of active traps per interface area, with $N(0)=N_0$, and $H(t)$ is the number of hydrogen atoms per film volume. All rate coefficients and initial densities are positive.

## Problem 1: Trap density and hydrogen dose

Passivation follows

$$\frac{dN}{dt}=-k_1NH .$$

Express $N(t)$ through the dose $D(t)=\int_0^t H(t')\,dt'$. Which property of the dose decides whether active traps remain after an unlimited anneal?

### Solution

Division by $N$ gives $d\ln N/dt=-k_1H$. Integration from $0$ to $t$ gives

$$N(t)=N_0\,e^{-k_1D(t)} .$$

If $D$ tends to a finite value $D_\infty$, the density tends to the floor $N_0e^{-k_1D_\infty}$. If $D$ grows without bound, $N$ tends to zero.

The surviving fraction $N/N_0$ depends on $k_1D$ alone. A tenfold reduction needs $k_1D=\ln 10$, which is 2.30, whatever the initial trap density. The remaining task is to find the dose for each hydrogen loss process.

## Problem 2: Hydrogen lost by dimerisation

Two hydrogen atoms combine into a molecule. The number of such events per volume and time is $k_dH^2$. Find $H(t)$ and the dose.

### Solution

Each event removes two atoms, so

$$\frac{dH}{dt}=-k_2H^2,\qquad k_2=2k_d .$$

The coefficient $k_2$ thus counts lost atoms, not events. Since $d(1/H)/dt=-H^{-2}\,dH/dt=k_2$, the reciprocal density grows linearly:

$$\frac1H=\frac1{H_0}+k_2t,\qquad H(t)=\frac{H_0}{1+k_2H_0t} .$$

The density falls to $H_0/2$ at $t=1/(k_2H_0)$ and to $H_0/4$ at $t=3/(k_2H_0)$. The second halving therefore takes twice as long as the first.

The dose is

$$D(t)=\int_0^t\frac{H_0\,dt'}{1+k_2H_0t'}=\frac1{k_2}\ln(1+k_2H_0t) .$$

It grows without bound, but logarithmically.

## Problem 3: The power law

Combine Problems 1 and 2. Find the trap density, its slope on a double logarithmic plot, the apparent kinetic order, and the time needed to reach a target density $N_t<N_0$.

### Solution

Define the exponent $p=k_1/k_2$. Inserting the dose gives

$$N(t)=N_0\exp\!\left[-\frac{k_1}{k_2}\ln(1+k_2H_0t)\right]=N_0\,(1+k_2H_0t)^{-p} .$$

There is no floor, because the dose has no upper bound.

**Slope.** Differentiating the logarithm gives

$$-\frac{d\ln N}{d\ln t}=p\,\frac{k_2H_0t}{1+k_2H_0t} .$$

The slope is half of $p$ at $k_2H_0t=1$ and tends to $p$ at long times. At any finite time the local slope lies below $p$.

**Apparent order.** The power law gives $1+k_2H_0t=(N/N_0)^{-1/p}$, hence $H=H_0(N/N_0)^{1/p}$. The passivation rate becomes

$$-\frac{dN}{dt}=k_1H_0N_0\left(\frac{N}{N_0}\right)^{1+1/p} .$$

A plot of the logarithm of the rate against $\ln N$ is a straight line of slope $1+k_2/k_1$. The elementary step is first order in $N$. The higher apparent order arises because the hydrogen density falls along with the trap density.

**Time to target.** Setting $N=N_t$ gives

$$t^*=\frac{(N_0/N_t)^{1/p}-1}{k_2H_0} .$$

Doubling $H_0$ halves this time. Multiplying $N_0$ by a factor $r$ at fixed $N_t$ multiplies $1+k_2H_0t^*$ by $r^{1/p}$. For $p<1$ this factor exceeds $r$ when $r>1$.

## Problem 4: First-order hydrogen loss

Let the hydrogen disappear at fixed sinks instead, with

$$\frac{dH}{dt}=-kH .$$

Find the trap density, its floor, and the condition for reaching $N_t$.

### Solution

The hydrogen density is $H=H_0e^{-kt}$, and the dose is

$$D(t)=\frac{H_0}{k}\left(1-e^{-kt}\right) .$$

Problem 1 then gives

$$N(t)=N_0\exp\!\left[-\frac{k_1H_0}{k}\left(1-e^{-kt}\right)\right],\qquad N_\infty=N_0\,e^{-k_1H_0/k} .$$

The dose saturates at $H_0/k$, which leaves a residual floor. The target is reached in finite time if $N_t>N_\infty$, that is, if

$$H_0>\frac{k}{k_1}\ln\frac{N_0}{N_t} .$$

The time is then

$$t^*=-\frac1k\ln\!\left[1-\frac{k}{k_1H_0}\ln\frac{N_0}{N_t}\right] .$$

If the condition fails, a longer anneal cannot replace the missing hydrogen.

## Problem 5: Both losses together

Let both processes act:

$$\frac{dH}{dt}=-kH-k_2H^2 .$$

Find $N(t)$ and show that it contains the two previous results.

### Solution

With $w=1/H$ the equation becomes linear, $dw/dt=kw+k_2$. Its solution with $w(0)=1/H_0$ is

$$w=\left(\frac1{H_0}+\frac{k_2}{k}\right)e^{kt}-\frac{k_2}{k} .$$

Inverting this gives

$$H(t)=\frac{H_0e^{-kt}}{q(t)},\qquad q(t)=1+\frac{k_2H_0}{k}\left(1-e^{-kt}\right) .$$

Since $dq/dt=k_2H_0e^{-kt}$, the hydrogen density equals $(1/k_2)\,d\ln q/dt$. With $q(0)=1$, the dose is $\ln q/k_2$, so

$$N(t)=N_0\left[1+\frac{k_2H_0}{k}\left(1-e^{-kt}\right)\right]^{-p} .$$

For $k\to0$ at fixed $t$, the quotient $(1-e^{-kt})/k$ tends to $t$, and the power law returns. For $k_2\to0$ at fixed $k_1$, the dose $\ln q/k_2$ tends to $(H_0/k)(1-e^{-kt})$, and the result of Problem 4 returns.

The floor is now

$$N_\infty=N_0\left(1+\frac{k_2H_0}{k}\right)^{-p} .$$

Because $\ln(1+x)<x$ for $x>0$, this floor lies above $N_0e^{-k_1H_0/k}$. Dimerisation removes hydrogen that would otherwise have added to the dose.

## Problem 6: Hydrogen bound by the traps

Return to $k=0$, and let passivation consume hydrogen. How does a high initial trap density change the power law for $0<p<1$?

### Solution

Per film volume, the traps bind hydrogen at the rate $k_1NH/d$. The balance is

$$\frac{dH}{dt}=-k_2H^2-\frac{k_1NH}{d} .$$

Define $u=N/N_0$, $h=H/H_0$ and $\eta=N_0/(H_0d)$. The number $\eta$ is the ratio of initial traps to initial hydrogen atoms per area. Dividing the hydrogen balance by $dN/dt=-k_1NH$ removes time:

$$\frac{dh}{du}=\frac{h}{pu}+\eta .$$

This linear equation with $h(1)=1$ has the solution

$$h(u)=(1+c)\,u^{1/p}-c\,u,\qquad c=\frac{p\,\eta}{1-p} .$$

For $c\to0$ it reduces to $h=u^{1/p}$, the relation behind the power law. For $c>0$ the hydrogen runs out at

$$u_f=\left(\frac{c}{1+c}\right)^{p/(1-p)} .$$

Hence a floor $N_0u_f$ appears even without first-order loss. Since $c$ is proportional to $N_0$, the fraction $u_f$ rises with the initial trap density.

The time to reach $u>u_f$ follows from $du/dt=-k_1H_0uh$:

$$t=\frac1{k_1H_0}\int_u^1\frac{dv}{v\,h(v)} .$$

Near $u_f$ the function $h$ vanishes linearly, so the integral diverges and the floor is approached as $t\to\infty$. For $u<v<1$ one has $h(v)=v^{1/p}-c\,(v-v^{1/p})<v^{1/p}$. The time is therefore longer than the power law predicts.

For $p=1/2$ one finds $c=\eta$, and partial fractions give

$$k_1H_0t=\frac{1+c}{c^2}\ln\frac{u}{(1+c)u-c}-\frac1c\left(\frac1u-1\right) .$$

## Problem 7: Al gate on (111)Si with a higher initial trap density

A model capacitor with an Al gate on (111)Si is compared with a reference capacitor that differs in its lower initial trap density. Both must reach $N_t=$ 10¹¹ cm⁻². The following parameters are assumed:

| Assumed parameter | Value |
|---|---|
| $N_0$, (111)Si model | 10¹² cm⁻² |
| $N_0$, reference | 4 × 10¹¹ cm⁻² |
| $H_0$ | 10¹⁹ cm⁻³ |
| $d$ | 100 nm |
| $k_1$ | 5 × 10⁻²¹ cm³/s |
| $k_2$ | 10⁻²⁰ cm³/s |
| $k$, when first-order loss acts | 0.025 s⁻¹ |

Find the anneal times for loss by dimerisation, check the effect of bound hydrogen, and decide what first-order loss would change.

### Solution

**Power law.** The exponent is $p=k_1/k_2=$ 0.500. The formula for $t^*$ in Problem 3 gives 990 s for the (111)Si model and 150 s for the reference. The initial trap densities differ by a factor of 2.50, but the anneal times differ by a factor of 6.60.

If the (111)Si model is annealed for twice its time to target, the power law gives a trap density of 7.09 × 10¹⁰ cm⁻². Doubling the time thus multiplies the density by 0.709.

**Bound hydrogen.** For the (111)Si model, $\eta=$ 0.0100. Problem 6 gives a floor of 9.90 × 10⁹ cm⁻², which is below the target. The closed formula for $p=1/2$ gives a corrected time of 1050 s, longer than the power-law time by 6.1 percent. For the reference the corrected time is 151 s, longer by 0.73 percent. The correction is larger for the higher initial trap density.

**First-order loss.** Replace dimerisation by first-order loss, and again leave bound hydrogen out of the balance. The floors from Problems 4 and 5 are:

| Hydrogen loss | Floor, (111)Si model (cm⁻²) | Floor, reference (cm⁻²) |
|---|---|---|
| First order | 1.35 × 10¹¹ | 5.41 × 10¹⁰ |
| First order and dimerisation | 4.47 × 10¹¹ | 1.79 × 10¹¹ |

With first-order loss alone, the reference reaches the target after 47.3 s. The (111)Si model does not reach it at any time, because its floor lies above $N_t$. It would need an initial hydrogen density above 1.15 × 10¹⁹ cm⁻³. With both losses acting, neither capacitor reaches the target.

**Result.** Under the stated premises, dimerisation gives

$$N(t)=N_0(1+k_2H_0t)^{-k_1/k_2},$$

and the higher initial trap density of the (111)Si model is paid for in anneal time. First-order loss gives

$$N(t)=N_0\exp\!\left[-\frac{k_1H_0}{k}\left(1-e^{-kt}\right)\right],$$

and a target below the floor calls for more initial hydrogen or a smaller loss coefficient $k$.